# Endpoint emission decay with Gaussian clearing times and finite reactor residence time, part 2

A plasma etches a film from a wafer, and light from a volatile product falls as the film clears. The problem is to learn from this signal what film remains. Time \(t\) runs from the start of etching. Local clearing times \(t_c\), weighted by product flux, are Gaussian with density \(p(t)\), mean \(\mu\) and standard deviation \(\sigma\), with \(\mu\gg\sigma\). The standard normal density and distribution function are \(\varphi\) and \(\Phi\); \(z=(t-\mu)/\sigma\) and \(a=\sigma/\tau\).

The product source relative to its plateau is \(g(t)=\Phi(-z)\), with \(g'=-p\). For a uniform etch rate it is the uncleared area fraction. If the rate varies instead, area averages must be weighted by \(1/t_c\), which moves the mean to about \(\mu-\sigma^2/\mu\). A parabolic thickness bowl gives uniformly distributed clearing times.

In a well-mixed reactor at pressure \(P\), volume \(V\) and temperature \(T\), with \(F\) feed molecules entering per time, the product lifetime \(\tau\) follows from

\[
\tau_{\rm res}=\frac{PV}{k_BT\,F},\qquad
\frac1\tau=\frac1{\tau_{\rm res}}+k_d ,
\]

where \(k_d\) is the rate of product destruction. The background-subtracted signal \(S\), normalized to its plateau, obeys \(\tau S'=g-S\). If it starts on the plateau, then, with \(s\) the age of the product,

\[
S(t)=\int_0^\infty e^{-s/\tau}g(t-s)\,\frac{ds}{\tau},
\]

\[
S(t)=g(t)+e^{-(t-\mu)/\tau+a^2/2}\,\Phi(z-a).
\]

Part (d) obtained the second form by completing the square:

\[
ay-\frac{y^2}{2}=\frac{a^2}{2}-\frac{(y-a)^2}{2}.
\]

Part (e) found the limits \(S\to\Phi(-z)\) as \(\tau\to0\) and, for \(t>\mu\), \(S=e^{-(t-\mu)/\tau}\) as \(\sigma\to0\). The fall of \(S\) has mean \(\mu+\tau\), variance \(\sigma^2+\tau^2\) and third central moment \(2\tau^3\).

### (g) The late decay

**Find the late form of the signal, decide from which side it is approached, and show how the logarithmic decay rate changes with time.**

**Solution.** When \(z-a\gg1\), the factor \(\Phi(z-a)\) approaches one. The source \(g\) falls as a Gaussian tail, faster than any simple exponential. What remains is

\[
S_{\rm tail}(t)=
\exp\!\left[-\frac{t-\mu}{\tau}+\frac{\sigma^2}{2\tau^2}\right].
\]

The late emission is thus exponential although the clearing times are Gaussian. Its decay time is the product lifetime \(\tau\), and the spread \(\sigma\) affects its height. Extrapolated back to the plateau value one, the tail gives the intercept time

\[
t_i=\mu+\frac{\sigma^2}{2\tau}.
\]

The intercept lies later than \(\mu\) because areas that clear late leave more product in the reactor than areas that clear equally early remove.

To find the side of approach, write the tail as an integral over all clearing times:

\[
S_{\rm tail}(t)=\int_{-\infty}^{\infty}e^{-(t-t')/\tau}p(t')\,dt' .
\]

The same square as in part (d), now integrated over the whole line, confirms this. The true signal has the same integrand for \(t'<t\), but the factor one for \(t'>t\), since those areas are still on their plateau. Subtraction gives

\[
S_{\rm tail}-S
=\int_t^\infty\left[e^{(t'-t)/\tau}-1\right]p(t')\,dt'>0 .
\]

The signal approaches its tail from below. Dividing \(S=g+S_{\rm tail}\Phi(z-a)\) by \(S_{\rm tail}\) also bounds the relative error of the tail formula:

\[
1-\frac{S}{S_{\rm tail}}
=\Phi(a-z)-\frac{g}{S_{\rm tail}}
<\Phi(a-z).
\]

Now define the logarithmic decay rate \(\lambda=-S'/S\). The reactor balance gives

\[
\lambda=\frac1\tau\left(1-\frac gS\right).
\]

Its direction of change follows from the ratio

\[
\frac{S(t)}{g(t)}
=\int_0^\infty\frac{e^{-s/\tau}}{\tau}\,
\frac{g(t-s)}{g(t)}\,ds .
\]

Let \(H(t)=p(t)/g(t)\), the clearing rate per uncleared fraction. Since \(g'=-p\), we have \(d\ln g/dt=-H\), and therefore

\[
\frac{d}{dt}\ln\frac{g(t-s)}{g(t)}=H(t)-H(t-s).
\]

This is positive for \(s>0\) if \(H\) increases with time. For the Gaussian, \(H=\eta/\sigma\) with \(\eta(z)=\varphi(z)/\Phi(-z)\). Using \(\varphi'=-z\varphi\) and \(d\Phi(-z)/dz=-\varphi\),

\[
\frac{d\eta}{dz}
=-\frac{z\varphi}{\Phi(-z)}+\frac{\varphi^2}{\Phi(-z)^2}
=\eta(\eta-z).
\]

For \(z\le0\), \(\eta>0\ge z\). For \(z>0\), every \(y\) above \(z\) has \(y/z>1\), so

\[
\Phi(-z)=\int_z^\infty\varphi(y)\,dy
<\int_z^\infty\frac yz\,\varphi(y)\,dy=\frac{\varphi(z)}{z},
\]

which again means \(\eta>z\). Hence \(H\) increases, \(S/g\) increases and \(\lambda\) increases. It starts near zero on the plateau and rises towards \(1/\tau\). A slope read too early gives a decay time \(1/\lambda\) that is longer than \(\tau\).

### (h) Recovering the film fraction and the spread

**Use the signal to find the uncleared fraction and the clearing spread. Say what limits each result.**

**Solution.** The balance can be solved for its source without assuming a Gaussian:

\[
g(t)=S(t)+\tau\frac{dS}{dt}.
\]

During the fall the derivative is negative and removes the light of product left by areas that have already cleared. Late in the endpoint the two terms nearly cancel, so small errors matter. A constant background error \(\beta\) in \(S\) has no derivative and enters \(g\) in full, even when \(g\) itself is much smaller than \(\beta\).

Random noise is amplified by the derivative. Suppose neighbouring samples, separated by \(\Delta t\), have independent errors of standard deviation \(\epsilon\). The centred difference \((S_{j+1}-S_{j-1})/(2\Delta t)\) then has error \(\epsilon/(\sqrt2\,\Delta t)\). The error of \(S_j\) is independent of it, and the variances add:

\[
\epsilon_g=\epsilon\sqrt{1+\frac{\tau^2}{2\Delta t^2}} .
\]

Smoothing over a longer interval lowers the noise but blurs the clearing curve.

If the clearing times are Gaussian, their spread follows from the tail and the area under the signal. For a signal that starts on its plateau, integration by parts gives

\[
t_m=\int_0^\infty S\,dt
=\bigl[tS\bigr]_0^\infty+\int_0^\infty t\,(-S')\,dt
=\mu+\tau .
\]

The boundary term is zero because \(S\) decays exponentially. Combining \(t_m\) with \(t_i\) eliminates \(\mu\):

\[
t_i-t_m+\tau=\frac{\sigma^2}{2\tau},
\qquad
\sigma^2=2\tau\,(t_i-t_m+\tau).
\]

At fixed \(\tau\), a small error \(\delta\) in the bracket changes \(\sigma\) by \(\tau\delta/\sigma\), as differentiation of \(\sigma^2\) shows. The method is therefore poor when \(\sigma\ll\tau\). It is also sensitive to the plateau level, because \(t_m\) contains the whole plateau: a relative error \(e\) in the normalization changes the bracket by about \(e\mu\), which must be small compared with \(\sigma^2/(2\tau)\).

### (i) An oxide endpoint

**A blanket SiO\(_2\) film on a 200 mm wafer is etched in a CF\(_4\) plasma, and CO emission is recorded. The film is 200 nm thick with a standard deviation of 4 nm, and the uniform etch rate is 200 nm/min. The reactor holds 30 L at 80 mTorr and 350 K, and the feed is 100 sccm. Find the signal and the film left when the signal reaches 10%.**

**Solution.** These are rough values for such a process. The rate is \(200/60=3.333\) nm/s, so

\[
\mu=\frac{200}{3.333}=60.0\ \text{s},
\qquad
\sigma=\frac{4}{3.333}=1.20\ \text{s}.
\]

One sccm is 1 cm\(^3\)/min of gas at 760 Torr and 273.15 K. Counting molecules at the two temperatures gives

\[
\tau=\frac{0.080\times30\,000}{100\times760/60}
\times\frac{273.15}{350}
=1.48\ \text{s}.
\]

Product destruction is neglected here. The ratio \(\sigma/\tau\) is 0.81, so neither limit of part (e) applies. The mean fall occurs at \(60.00+1.48=61.48\) s, and its standard deviation is \(\sqrt{1.20^2+1.48^2}=1.90\) s.

At 62 s, \(z=2/1.20=1.67\). The uncleared fraction is 4.8%, while the signal is 33.7%. Other times show the same separation:

| Time (s) | Uncleared area (%) | Signal (%) |
|---:|---:|---:|
| 58 | 95.2 | 98.8 |
| 60 | 50 | 79.0 |
| 62 | 4.8 | 33.7 |
| 64 | 0.043 | 9.3 |

The tail intercept is

\[
t_i=60.00+\frac{1.20^2}{2\times1.479}=60.49\ \text{s}.
\]

The tail formula alone would put the 10% point at \(60.487+1.479\ln10=63.89\) s. The full formula also gives 63.89 s to this precision. The uncleared area at that moment is 0.06%, far below the 10% signal. The logarithmic decay rate is

\[
\lambda=0.6763\left(1-\frac{0.000595}{0.1}\right)
=0.672\ \text{s}^{-1},
\]

already close to its final value of 0.676 s\(^{-1}\). In this example 99.9% of the wafer is clear at 63.71 s, when the signal is still 11.3%. Waiting for the light to vanish would add overetch that the film does not need.

The formula was also tested on a wafer divided into 20,000 patches of equal area, with thicknesses at evenly spaced Gaussian quantiles. Each patch emitted until its own film was gone, and the reactor balance was integrated numerically. The largest difference from the formula was \(4\times10^{-6}\) of the plateau. From this noise-free patch signal, the tail between 70 and 74 s and the area under the curve returned \(\tau=1.479\) s and \(\sigma=1.200\) s. Measured data would not do as well. An error of 0.5% in the plateau level moves the recovered \(\sigma\) to about 0.7 or 1.5 s, depending on its sign. Between 70 and 74 s the signal is only 0.16% to 0.01% of the plateau, and a background error of 0.01% raises the fitted \(\tau\) to 1.9 s.

### (j) What the example leaves out

**Estimate how far the main neglected effects move the curve and its 10% point.**

**Solution.** Each effect is introduced alone, with the other inputs fixed. A negative shift means that the signal reaches 10% earlier. Signal changes are the largest ones through the endpoint.

| Effect | Signal change (% of plateau) | Shift of 10% time (s) |
|:---|---:|---:|
| Spread caused by rate | 0.6 | −0.02 |
| Parabolic thickness bowl | 2.3 | −0.03 |
| Reactant loading | 1.7 | −0.10 |
| Product throughput | 1.2 | +0.05 |
| Feed dissociation | 7.0 | −0.66 |
| Finite mixing, as a series delay (sign imposed) | 2.4 | +0.10 |
| Excitation change | 2.5 | +0.13 |

*Clearing distribution.* The first row keeps the Gaussian distribution over area but weights it by \(1/t_c\). The mean moves to \(60-1.20^2/60=59.98\) s. The second row uses the uniform distribution of a bowl with the same mean and standard deviation.

*Loading.* If the layer beneath does not consume fluorine, less is consumed as the film disappears, and the remaining film may etch faster. This case is estimated here. Exposed silicon also consumes fluorine and can reverse the sign of the effect. Let \(u\) be the uncleared area fraction, which now differs from the relative source. Fluorine is supplied at a constant rate, pumped away in proportion to its density \(n_F\), and consumed in proportion to \(n_Fu\). If \(L\) is the ratio of consumption to pumping loss for a full film, the total loss is proportional to \(n_F(1+Lu)\). In a steady balance this equals the constant supply, so the density relative to its initial value is \((1+L)/(1+Lu)\). The steady balance requires fluorine to adjust much faster than the film clears. With pumping as the only loss besides the film, its lifetime is here comparable to \(\sigma\), so the table overstates the effect.

The wafer loses \(2.31\times10^{18}\) SiO\(_2\) units per second, for a rough film density of 2.2 g/cm\(^3\), and the feed brings \(4.48\times10^{19}\) CF\(_4\) molecules per second. Each silicon atom leaves as SiF\(_4\), so four fluorine atoms are needed per unit, the number in one CF\(_4\). If 30% of the feed is dissociated and all its fragments supply fluorine, the consumed share is

\[
f=\frac{2.31\times10^{18}}{0.30\times4.48\times10^{19}}=0.172,
\qquad
L=\frac{f}{1-f}=0.21 .
\]

The etch rate was taken proportional to this fluorine density. If each dissociation frees only one fluorine atom, as in the two-fragment count used below, then \(f=0.69\) and \(L=2.2\), and the steady estimate grows to 9% and \(-0.36\) s. The result is an estimate and not a bound, because oxide etching also depends on ions and on the kinds of radicals present.

*Gas flow.* Up to three product molecules, SiF\(_4\) and two CO, were counted per SiO\(_2\) unit, without subtracting the feed consumed. They add up to 15% to the outflow while the film is complete, and this addition ends as the film clears if the layer beneath releases no gas. Dissociation acts throughout. If 30% of the feed molecules each split into two fragments that do not recombine, the outflow at fixed pressure rises by a factor of 1.3 and \(\tau\) falls by the same factor. Recombination would reduce this effect.

*Mixing.* A rough diffusion coefficient of 0.15 cm\(^2\)/s at 1 atm and 300 K, scaled as \(T^{1.75}/P\), becomes about 1900 cm\(^2\)/s here. In a closed cylinder of radius 25 cm, the slowest diffusion mode decays in 0.10 s. It was included as a second exponential delay, which can only move the fall later, so the row indicates a size and not a direction. This mode is not symmetric about the axis, and the slowest symmetric radial mode decays in 0.023 s. The actual sign depends on where gas enters and leaves and on where the light is viewed. In a height-averaged model of flow and diffusion in this cylinder, pumped at the rim and viewed over the wafer, the 10% point comes earlier, by 0.08 s for feed spread over the whole radius and by 0.15 s for feed over the wafer only. These times are short compared with \(\tau\), so the well-mixed model is a fair first approximation, though poorly swept corners could respond more slowly.

*Excitation.* The light per molecule was assumed to rise linearly by 10% as \(S\) falls from one to zero. The signal becomes \(S[1+0.10(1-S)]\). Its change, \(0.10\,S(1-S)\), is largest at \(S=1/2\), where it is 2.5% of the plateau.

The inputs have the right general size for oxide etching in a parallel-plate reactor, but a blanket film is a favourable case. A patterned wafer with little exposed oxide gives a smaller signal on a comparable background, and quartz parts can supply oxygen for CO after the film has gone. Near the 10% point, a background error of 1% of the plateau shifts the reading by about \(0.01/(0.10\times0.672)=0.15\) s.

Among the effects sized here, and for the assumed 30% dissociation, the largest shift of the 10% time comes from computing \(\tau\) with the nominal feed, because a plasma changes the number of gas molecules. Where the late tail stands clear of the background and the plasma conditions are steady, its slope gives the effective \(\tau\) directly and avoids most of this error. The numerical output gives the values behind these estimates.

## Computed values

```
Film thickness: 200 nm
Thickness standard deviation: 4.0 nm
Etch rate: 200 nm/min
Wafer diameter: 200 mm
Pressure: 80 mTorr
Reactor volume: 30 L
Feed flow: 100 sccm
Gas temperature: 350 K
Mean clearing time mu: 60.00 s
Clearing spread sigma: 1.200 s
Residence time tau: 1.479 s
Ratio sigma/tau: 0.812 (no unit)
Mean time of signal fall: 61.479 s
Standard deviation of fall: 1.904 s
Third cumulant of fall: 6.467 s^3
Tail intercept time: 60.487 s
t=58 s: film 95.2 %, S 98.770 %, tail 537.531 %
t=60 s: film 50 %, S 78.986 %, tail 138.997 %
t=62 s: film 4.78 %, S 33.668 %, tail 35.942 %
t=64 s: film 0.0429 %, S 9.283 %, tail 9.294 %
t=66 s: film 2.87e-05 %, S 2.403 %, tail 2.403 %
t=68 s: film 1.31e-09 %, S 0.621 %, tail 0.621 %
Time when S = 10 %: 63.889 s
Film left when S = 10 %: 0.0595 %
Log decay rate when S = 10 %: 0.6722 1/s
Final log decay rate 1/tau: 0.6763 1/s
Time when 99.9 % is clear: 63.708 s
S when 99.9 % is clear: 11.29 %
Largest patch-model difference: 3.8e-06 (of plateau)
Largest quadrature difference: 2.2e-16 (of plateau)
tau recovered from patch signal: 1.479 s
sigma recovered from patch signal: 1.200 s
Flux-weighted mean, rate spread: 59.976 s
SiO2 removal: 2.309e+18 formula units/s
Feed: 4.478e+19 molecules/s
Dissociated feed fraction: 0.30 (no unit)
Loading parameter: 0.208 (no unit)
Product-to-feed flow ratio: 0.155 (no unit)
Diffusion coefficient: 1866 cm2/s
Chamber radius: 25 cm
Slowest mixing time: 0.099 s
Excitation change: 10 %
Neglected effects: largest change of S; shift of 10 % time
Rate-caused spread: 0.58 % of plateau; -0.024 s
Thickness bowl: 2.33 % of plateau; -0.026 s
Reactant loading: 1.65 % of plateau; -0.101 s
Product throughput: 1.15 % of plateau; +0.051 s
Feed dissociation: 6.97 % of plateau; -0.655 s
Finite mixing: 2.40 % of plateau; +0.102 s
Excitation change: 2.50 % of plateau; +0.129 s
```
